# Separate and joint extrapolation of neon CCSD pair energies: verification in Python

```python
"""
Neon frozen-core CCSD: separate extrapolation of singlet and triplet pairs.
Result under test: for cardinal numbers X < Y,
  single X^-3 limit - separate limit = (c3 - c5) * (T_Y - T_X),
  c_n = 1 / ((Y/X)^n - 1),
where S and T are the singlet and triplet sums of pair energies and the
separate scheme uses X^-3 for S and X^-5 for T.
The origin of the powers is tested on second-order partial-wave energies of
two electrons in hydrogenic orbitals (nuclear charge 1), lambda = l + 1/2:
  1s1s singlet: E_l -> -A_s lambda^-4;  1s2s triplet: E_l -> -A_t lambda^-6.
All energies are in hartree unless a printed label says otherwise.
"""
import numpy as np
from scipy import constants
from scipy.integrate import quad
from scipy.optimize import brentq
from scipy.special import eval_genlaguerre, gammaln, zeta
from pyscf import gto, scf, cc, ao2mo, lib

lib.num_threads(1)
scf.hf.MUTE_CHKFILE = True


# ---------- partial waves of the hydrogenic two-electron model ----------
def p1s(r):
    return 2 * r * np.exp(-r)


def p2s(r):
    return r * (1 - r / 2) * np.exp(-r / 2) / np.sqrt(2)


def partial_wave_energies(l, size=35, points=2000):
    """Second-order (l,l) energies by an explicit sum over radial states."""
    u = np.linspace(np.log(1e-3), np.log(80.0), points)
    r = np.exp(u)
    weight = r * (u[1] - u[0])
    zeta_exp = (l + 2) / 2
    alpha = 2 * l + 2
    x = 2 * zeta_exp * r
    basis, slope = [], []
    for n in range(size):
        log_norm = 0.5 * (gammaln(n + 1) - gammaln(n + alpha + 1)
                          + (alpha + 1) * np.log(2 * zeta_exp))
        envelope = np.exp(log_norm + (l + 1) * u - zeta_exp * r)
        poly = eval_genlaguerre(n, alpha, x)
        dpoly = -eval_genlaguerre(n - 1, alpha + 1, x) if n else 0 * x
        basis.append(envelope * poly)
        slope.append(envelope * (((l + 1) / r - zeta_exp) * poly
                                 + 2 * zeta_exp * dpoly))
    basis, slope = np.array(basis), np.array(slope)
    overlap = (basis * weight) @ basis.T
    assert np.allclose(overlap, np.eye(size), atol=1e-7)
    potential = l * (l + 1) / (2 * r**2) - 1 / r
    h = 0.5 * (slope * weight) @ slope.T
    h += (basis * weight * potential) @ basis.T
    eps, vec = np.linalg.eigh(h)
    orb = vec.T @ basis
    kernel = np.exp(-(l + 0.5) * np.abs(u[:, None] - u[None, :]))
    kernel /= np.sqrt(r[:, None] * r[None, :])
    left = orb * weight * p1s(r)
    half = left @ kernel
    v_singlet = half @ left.T
    v_12 = half @ (orb * weight * p2s(r)).T
    v_triplet = (v_12 - v_12.T) / np.sqrt(2)
    pair = eps[:, None] + eps[None, :]
    e_singlet = -np.sum(v_singlet**2 / (pair + 1.0)) / (2 * l + 1)
    e_triplet = -np.sum(v_triplet**2 / (pair + 0.625)) / (2 * l + 1)
    return e_singlet, e_triplet


l1, l2 = 8, 12
lam1, lam2 = l1 + 0.5, l2 + 0.5
wave1, wave2 = partial_wave_energies(l1), partial_wave_energies(l2)
power = [np.log(a / b) / np.log(lam2 / lam1) for a, b in zip(wave1, wave2)]


def leading_coefficient(e1, e2, p):
    """Remove the relative lambda^-2 correction using two partial waves."""
    f1, f2 = -e1 * lam1**p, -e2 * lam2**p
    return (lam2**2 * f2 - lam1**2 * f1) / (lam2**2 - lam1**2)


coef_s = leading_coefficient(wave1[0], wave2[0], 4)
coef_t = leading_coefficient(wave1[1], wave2[1], 6)


def wronskian(r):
    d1 = 2 * (1 - r) * np.exp(-r)
    d2 = (1 - 1.5 * r + r**2 / 4) * np.exp(-r / 2) / np.sqrt(2)
    return (d1 * p2s(r) - p1s(r) * d2) / np.sqrt(2)


theory_s = 3 / 8 * quad(lambda r: p1s(r)**4 * r, 0, 60)[0]
theory_t = 5 / 32 * quad(lambda r: wronskian(r)**2 * r**3, 0, 60)[0]
assert abs(power[0] - 4) < 0.3 and abs(power[1] - 6) < 0.5
# tolerances cover the finite radial basis and the next inverse powers
assert abs(coef_s / theory_s - 1) < 0.03
assert abs(coef_t / theory_t - 1) < 0.05
# omitted partial waves above L = 5, summed exactly, against the tail laws
tail_ratio = [zeta(p, 6.5) / (6.0**(1 - p) / (p - 1)) for p in (4, 6)]
assert all(abs(q - 1) < 0.05 for q in tail_ratio)


# ---------- neon CCSD pair energies ----------
def neon_pairs(basis, check_spin=False):
    mol = gto.M(atom="Ne 0 0 0", basis=basis, verbose=0, max_memory=8000)
    mf = scf.RHF(mol)
    mf.conv_tol = 1e-11
    mf.kernel()
    solver = cc.CCSD(mf, frozen=1)
    solver.incore_complete = True
    solver.conv_tol, solver.conv_tol_normt = 1e-9, 1e-6
    solver.kernel()
    assert mf.converged and solver.converged
    occ, vir = mf.mo_coeff[:, 1:5], mf.mo_coeff[:, 5:]
    no, nv = occ.shape[1], vir.shape[1]
    k = ao2mo.general(mf._eri, (occ, vir, occ, vir), compact=False)
    k = k.reshape(no, nv, no, nv).transpose(0, 2, 1, 3)
    k_swap = k.transpose(0, 1, 3, 2)
    tau = solver.t2 + np.einsum("ia,jb->ijab", solver.t1, solver.t1)
    singlet = 0.5 * np.einsum("ijab,ijab->ij", tau, k + k_swap)
    triplet = 1.5 * np.einsum("ijab,ijab->ij", tau, k - k_swap)
    assert abs(singlet.sum() + triplet.sum() - solver.e_corr) < 1e-8
    if check_spin:
        umf = mf.to_uhf()
        umf._eri = mf._eri
        usolver = cc.UCCSD(umf, frozen=1)
        usolver.incore_complete = True
        usolver.conv_tol, usolver.conv_tol_normt = 1e-9, 1e-6
        usolver.kernel()
        assert usolver.converged
        t1a, t2aa = usolver.t1[0], usolver.t2[0]
        amp = t2aa + 2 * np.einsum("ia,jb->ijab", t1a, t1a)
        e_aa = 0.25 * np.sum((k - k_swap) * amp)
        assert abs(3 * e_aa - triplet.sum()) < 1e-6
        return singlet, triplet, e_aa
    return singlet, triplet


small_s, small_t, e_same_spin = neon_pairs("cc-pvdz", check_spin=True)
names = {3: "cc-pvtz", 4: "cc-pvqz", 5: "cc-pv5z"}
pairs = {x: neon_pairs(name) for x, name in names.items()}
S = {x: p[0].sum() for x, p in pairs.items()}
T = {x: p[1].sum() for x, p in pairs.items()}
aug = {x: neon_pairs("aug-" + names[x]) for x in (3, 4)}
aug_S = {x: p[0].sum() for x, p in aug.items()}
aug_T = {x: p[1].sum() for x, p in aug.items()}


# ---------- extrapolation ----------
def factor(x, y, n):
    return 1 / ((y / x)**n - 1)


def limit(e, x, y, n, shift=0):
    return e[y] + factor(x + shift, y + shift, n) * (e[y] - e[x])


def solve_fit(e, x, y, n):
    """Limit and amplitude from the two defining linear equations."""
    matrix = np.array([[1, float(x)**-n], [1, float(y)**-n]])
    return np.linalg.solve(matrix, np.array([e[x], e[y]]))


total = {x: S[x] + T[x] for x in S}
results = {}
for x, y in ((3, 4), (4, 5)):
    s_lim = solve_fit(S, x, y, 3)[0]
    t_lim = solve_fit(T, x, y, 5)[0]
    single = solve_fit(total, x, y, 3)[0]
    gap = (factor(x, y, 3) - factor(x, y, 5)) * (T[y] - T[x])
    assert abs(single - s_lim - t_lim - gap) < 1e-10
    assert abs(limit(S, x, y, 3) - s_lim) < 1e-10
    assert T[y] < T[x] and single < s_lim + t_lim
    results[x, y] = s_lim, t_lim, s_lim + t_lim, single, gap
# the triplet sum is relatively closer to convergence than the singlet sum
assert (T[5] - T[4]) / T[5] < (S[5] - S[4]) / S[5]


def predict_five(e, n):
    lim, amplitude = solve_fit(e, 3, 4, n)
    return lim + amplitude * 5.0**-n


def effective_power(e):
    ratio = (e[3] - e[4]) / (e[4] - e[5])
    return brentq(lambda p: (3**-p - 4**-p) / (4**-p - 5**-p) - ratio,
                  0.01, 20)


miss_s3 = predict_five(S, 3) - S[5]
miss_t3 = predict_five(T, 3) - T[5]
miss_t5 = predict_five(T, 5) - T[5]
p_s, p_t = effective_power(S), effective_power(T)
free_s, free_t = limit(S, 4, 5, p_s), limit(T, 4, 5, p_t)
shift_sep = limit(S, 4, 5, 3, 1) + limit(T, 4, 5, 5, 1)
shift_one = limit(total, 4, 5, 3, 1)
to_kj = constants.physical_constants["Hartree energy"][0]
to_kj *= constants.N_A / 1000

# ---------- printed results ----------
print("Hydrogenic model, radial basis not converged, l =", l1, "and", l2)
print(f"local power of lambda: singlet {power[0]:.3f}, triplet {power[1]:.3f}")
print(f"A_s: sum {coef_s:.5f}, formula {theory_s:.5f} hartree")
print(f"A_t: sum {coef_t:.5f}, formula {theory_t:.5f} hartree")
print(f"tail sum/law above L=5: {tail_ratio[0]:.4f}, {tail_ratio[1]:.4f}")
print(f"cc-pVDZ: T {small_t.sum():.6f}, UCCSD alpha-alpha "
      f"{e_same_spin:.6f} hartree")
print("Neon CCSD, 1s frozen, cc-pVXZ (hartree)")
for x in S:
    print(f"X={x}: S {S[x]:.6f}, T {T[x]:.6f}, sum {total[x]:.6f}")
s5, t5 = pairs[5]
print(f"X=5 singlet: 2s2s {s5[0, 0]:.6f}, 2s2p {2 * s5[0, 1:].sum():.6f}, "
      f"2p2p {s5[1:, 1:].sum():.6f} hartree")
print(f"X=5 triplet: 2s2p {2 * t5[0, 1:].sum():.6f}, "
      f"2p2p {t5[1:, 1:].sum():.6f} hartree")
for (x, y), (s_lim, t_lim, separate, single, gap) in results.items():
    print(f"({x},{y}) factors: c3 {factor(x, y, 3):.5f}, "
          f"c5 {factor(x, y, 5):.5f}")
    print(f"({x},{y}) increments: S {S[y] - S[x]:.6f}, "
          f"T {T[y] - T[x]:.6f} hartree")
    print(f"({x},{y}) limits: S(3) {s_lim:.6f}, T(5) {t_lim:.6f}, "
          f"T(3) {limit(T, x, y, 3):.6f} hartree")
    print(f"({x},{y}) separate {separate:.6f}, single {single:.6f} hartree")
    print(f"({x},{y}) single - separate: {gap:.6f} hartree = "
          f"{gap * to_kj:.3f} kJ/mol")
print("Prediction of X=5 from X=3,4, minus computed value (hartree)")
print(f"S by X^-3: {miss_s3:.6f}")
print(f"T by X^-3: {miss_t3:.6f}; T by X^-5: {miss_t5:.6f}")
print(f"sum: single {miss_s3 + miss_t3:.6f}, separate {miss_s3 + miss_t5:.6f}")
print(f"effective powers from X=3,4,5: S {p_s:.3f}, T {p_t:.3f}")
print(f"limits with these powers: S {free_s:.6f}, T {free_t:.6f}, "
      f"sum {free_s + free_t:.6f} hartree")
print(f"(4,5) limits with X+1 for X: separate {shift_sep:.6f}, "
      f"single {shift_one:.6f} hartree")
print("Lowering by diffuse functions, aug-cc-pVXZ minus cc-pVXZ (hartree)")
for x in aug:
    print(f"X={x}: S {aug_S[x] - S[x]:.6f}, T {aug_T[x] - T[x]:.6f}")
aug_sep = limit(aug_S, 3, 4, 3) + limit(aug_T, 3, 4, 5)
aug_one = limit(aug_S, 3, 4, 3) + limit(aug_T, 3, 4, 3)
print(f"aug (3,4) limits: separate {aug_sep:.6f}, single {aug_one:.6f} hartree")
print("ALL CHECKS PASSED")
```

Running it gives:

```
Hydrogenic model, radial basis not converged, l = 8 and 12
local power of lambda: singlet 3.996, triplet 5.914
A_s: sum 0.17262, formula 0.17578 hartree
A_t: sum 0.05974, formula 0.06001 hartree
tail sum/law above L=5: 0.9864, 0.9668
cc-pVDZ: T -0.070037, UCCSD alpha-alpha -0.023346 hartree
Neon CCSD, 1s frozen, cc-pVXZ (hartree)
X=3: S -0.170533, T -0.095814, sum -0.266347
X=4: S -0.192730, T -0.101952, sum -0.294682
X=5: S -0.201626, T -0.103863, sum -0.305489
X=5 singlet: 2s2s -0.011843, 2s2p -0.060481, 2p2p -0.129302 hartree
X=5 triplet: 2s2p -0.023906, 2p2p -0.079957 hartree
(3,4) factors: c3 0.72973, c5 0.31114
(3,4) increments: S -0.022197, T -0.006138 hartree
(3,4) limits: S(3) -0.208928, T(5) -0.103862, T(3) -0.106431 hartree
(3,4) separate -0.312790, single -0.315359 hartree
(3,4) single - separate: -0.002569 hartree = -6.746 kJ/mol
(4,5) factors: c3 1.04918, c5 0.48739
(4,5) increments: S -0.008895, T -0.001911 hartree
(4,5) limits: S(3) -0.210959, T(5) -0.104795, T(3) -0.105869 hartree
(4,5) separate -0.315753, single -0.316827 hartree
(4,5) single - separate: -0.001074 hartree = -2.819 kJ/mol
Prediction of X=5 from X=3,4, minus computed value (hartree)
S by X^-3: 0.000991
T by X^-3: -0.000274; T by X^-5: 0.000627
sum: single 0.000717, separate 0.001618
effective powers from X=3,4,5: S 2.551, T 3.508
limits with these powers: S -0.213226, T -0.105473, sum -0.318699 hartree
(4,5) limits with X+1 for X: separate -0.318992, single -0.320334 hartree
Lowering by diffuse functions, aug-cc-pVXZ minus cc-pVXZ (hartree)
X=3: S -0.005424, T -0.002324
X=4: S -0.002332, T -0.000744
aug (3,4) limits: separate -0.313117, single -0.315025 hartree
ALL CHECKS PASSED
```
